# Film thickness and critical angle from X-ray reflectivity fringes: test program

```python
"""X-ray reflectivity fringes of a thin film on a thick substrate.

Result under test:
    sin(theta_m)^2 = sin(theta_c)^2 + (wavelength / (2 d))^2 * m^2
theta   : grazing angle, measured from the surface
theta_c : critical angle of the film, sin(theta_c)^2 = 4 pi n_e / omega^2
d       : film thickness;  n_e : electron density;  omega : photon energy
m       : phase order, round-trip phase in the film divided by 2 pi;
          integer for minima and half-integer for maxima if the film is
          denser than the substrate, and the reverse if it is less dense.
Extrema of the raw reflectivity are shifted by its steep fall: m^2 becomes
    m^2 - (1+rho)^2/(pi^2 rho)  at maxima,
    m^2 + (1-rho)^2/(pi^2 rho)  at minima,
far above theta_c, with rho = |n_film - n_substrate| / n_film.
Algebra is in atomic units; inputs and outputs are in nm, eV and mrad.
"""
import numpy as np
from scipy import constants as const
from scipy.ndimage import gaussian_filter1d

BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
LIGHT_SPEED = 1.0 / const.fine_structure

# Round inputs in the regime of sputtered TiN on Si with Cu K-alpha
energy = 8050.0            # eV
thickness = 40.0           # nm
n_film = 1500.0            # electrons per nm^3
n_sub = 700.0              # electrons per nm^3
wavelength = const.h * const.c / (energy * const.e) * 1e9   # nm


def chi_of(density, energy_ev=energy):
    """1 - n^2 of free electrons, density in electrons per nm^3."""
    return 4 * np.pi * density * BOHR_NM**3 / (energy_ev / HARTREE_EV)**2


def reflectivity(theta, densities, layers, betas=None, sigma=0.0,
                 energy_ev=energy):
    """Layer recursion; densities run from the top layer to the substrate.

    layers: thicknesses in nm; betas: absorption indices;
    sigma: rms interface roughness in nm.
    """
    if betas is None:
        betas = [0.0] * len(densities)
    k = energy_ev / HARTREE_EV / LIGHT_SPEED
    s2 = np.sin(theta)**2
    kz = [k * np.sqrt(s2 + 0j)]
    for density, beta in zip(densities, betas):
        kz.append(k * np.sqrt(s2 - chi_of(density, energy_ev) + 2j * beta))
    rough = sigma / BOHR_NM

    def fresnel(j):
        r = (kz[j] - kz[j + 1]) / (kz[j] + kz[j + 1])
        return r * np.exp(-2 * kz[j] * kz[j + 1] * rough**2)

    amplitude = fresnel(len(layers))
    for j in range(len(layers) - 1, -1, -1):
        turn = np.exp(2j * kz[j + 1] * layers[j] / BOHR_NM)
        r = fresnel(j)
        amplitude = (r + amplitude * turn) / (1 + r * amplitude * turn)
    return np.abs(amplitude)**2


def peaks(x, y):
    """Interior maxima of y on a uniform grid, refined by a parabola."""
    i = np.where((y[1:-1] > y[:-2]) & (y[1:-1] >= y[2:]))[0] + 1
    left, mid, right = y[i - 1], y[i], y[i + 1]
    return x[i] + 0.5 * (left - right) / (left - 2 * mid + right) * (x[1] - x[0])


def extrema(theta, refl, kind, weighted, low=7.7, high=25.2):
    """Angles in mrad of the extrema of R or of R theta^4 in a window."""
    curve = np.log(refl) + (4 * np.log(theta) if weighted else 0.0)
    found = peaks(theta * 1e3, curve if kind == "max" else -curve)
    return found[(found > low) & (found < high)]


def line_fit(angles_mrad, first_order):
    """Thickness (nm), intercept (mrad^2), rms residual (mrad^2)."""
    m2 = (first_order + np.arange(len(angles_mrad)))**2
    slope, intercept = np.polyfit(m2, angles_mrad**2, 1)
    rest = angles_mrad**2 - slope * m2 - intercept
    d = wavelength / (2 * np.sqrt(slope) * 1e-3)
    return d, intercept, np.sqrt(np.mean(rest**2))


# --- Test: refractive decrement in atomic units against its SI form
r_e = const.physical_constants["classical electron radius"][0]
chi_si = r_e * (wavelength * 1e-9)**2 * n_film * 1e27 / np.pi
chi_film = chi_of(n_film)
assert abs(chi_film / chi_si - 1) < 1e-7

# --- Test: recursion against direct solution of the boundary equations
for angle in (4e-3, 7e-3, 12e-3, 22e-3):
    k = energy / HARTREE_EV / LIGHT_SPEED
    k0 = k * np.sin(angle)
    k1 = k * np.sqrt(np.sin(angle)**2 - chi_film + 0j)
    k2 = k * np.sqrt(np.sin(angle)**2 - chi_of(n_sub) + 0j)
    go = np.exp(1j * k1 * thickness / BOHR_NM)
    q1, q2 = k1 / k0, k2 / k0
    # unknowns: reflected, film forward, film backward, transmitted
    matrix = np.array([[-1, 1, 1, 0], [1, q1, -q1, 0],
                       [0, go, 1 / go, -1], [0, q1 * go, -q1 / go, -q2]])
    solved = np.linalg.solve(matrix, np.array([1, 1, 0, 0], dtype=complex))
    direct = abs(solved[0])**2
    layered = reflectivity(np.array([angle]), [n_film, n_sub], [thickness])[0]
    assert abs(layered / direct - 1) < 1e-8

# --- Test: order law against the optical path difference of two rays
index = np.sqrt(1 - chi_film)
for m in (1, 3, 7.5, 12):
    angle = np.arcsin(np.sqrt(chi_film + (m * wavelength / (2 * thickness))**2))
    cos_in = np.cos(angle) / index
    sin_in = np.sqrt(1 - cos_in**2)
    path = (2 * index * thickness / sin_in
            - 2 * thickness * cos_in / sin_in * np.cos(angle))
    assert abs(path / (m * wavelength) - 1) < 1e-7


# --- Test: shift of raw extrema, for a denser and a less dense film
def raw_shift(film, substrate, order, kind):
    """Numerical m^2 of a raw extremum minus the squared phase order."""
    u = np.linspace(order - 0.2, order + 0.2, 401)
    s2 = chi_of(film) + (u * wavelength / (2 * thickness))**2
    curve = np.log(reflectivity(np.arcsin(np.sqrt(s2)), [film, substrate],
                                [thickness]))
    place = peaks(u, curve if kind == "max" else -curve)
    assert len(place) == 1
    return place[0]**2 - order**2


n_light = 500.0
shifts = {}
for film, order_max, order_min in ((n_film, 50.5, 50.0), (n_light, 50.0, 50.5)):
    rho = abs(film - n_sub) / film
    for kind, order, law in (
            ("max", order_max, -(1 + rho)**2 / (np.pi**2 * rho)),
            ("min", order_min, (1 - rho)**2 / (np.pi**2 * rho))):
        seen = raw_shift(film, n_sub, order, kind)
        assert abs(seen / law - 1) < 0.03     # remainder falls as 1/m^2
        shifts[film, kind] = (seen, law)

# --- Worked example: ideal film
theta = np.linspace(3e-3, 30e-3, 27001)
ideal = reflectivity(theta, [n_film, n_sub], [thickness])
minima = extrema(theta, ideal, "min", True)
assert len(minima) == 10
starts = np.arange(1.0, 6.1, 0.5)
residuals = np.array([line_fit(minima, p)[2] for p in starts])
first = starts[np.argmin(residuals)]
assert first == 3.0
orders = first + np.arange(10)
predicted = 1e3 * np.arcsin(np.sqrt(
    chi_film + (orders * wavelength / (2 * thickness))**2))
assert np.max(np.abs(minima - predicted)) < 0.02
d_fit, cut_fit, _ = line_fit(minima, first)
theta_c = 1e3 * np.arcsin(np.sqrt(chi_film))
theta_c_fit = np.sqrt(cut_fit)
assert abs(d_fit / thickness - 1) < 0.003
assert abs(theta_c_fit / theta_c - 1) < 0.005
density_fit = (cut_fit * 1e-6 * (energy / HARTREE_EV)**2
               / (4 * np.pi) / BOHR_NM**3)

choices = {}
for label, kind, weighted, start in (("weighted minima", "min", True, 3.0),
                                     ("raw minima", "min", False, 3.0),
                                     ("weighted maxima", "max", True, 3.5),
                                     ("raw maxima", "max", False, 3.5)):
    places = extrema(theta, ideal, kind, weighted)
    assert len(places) == 10
    d_now, cut_now, _ = line_fit(places, start)
    choices[label] = (100 * (d_now / thickness - 1),
                      100 * (cut_now / (chi_film * 1e6) - 1))
assert abs(choices["raw maxima"][1]) > abs(choices["weighted maxima"][1])
assert abs(choices["raw maxima"][1]) > 5 * abs(choices["weighted minima"][1])

# --- Test: less dense film; intercept is the film's, minima half-integer
light = reflectivity(theta, [n_light, n_sub], [thickness])
light_minima = extrema(theta, light, "min", True, low=6.6)
assert len(light_minima) == 10
light_cut = line_fit(light_minima, 3.5)[1]
assert abs(light_cut / (chi_of(n_light) * 1e6) - 1) < 0.03
between = np.sqrt(np.linspace(1.05 * chi_of(n_light), 0.98 * chi_of(n_sub), 50))
assert np.max(np.abs(reflectivity(between, [n_light, n_sub], [thickness])
                     - 1)) < 1e-9

# --- Effects left out of the ideal model (rough typical sizes)
beta_film, beta_sub = 1.0e-6, 2.0e-7
roughness, spread, zero_error = 0.5, 0.1, 0.1      # nm, mrad, mrad
oxide, n_oxide, beta_oxide = 2.0, 1200.0, 0.8e-6   # nm, 1/nm^3, index
line_gap = 20.0                                    # eV
step_mrad = (theta[1] - theta[0]) * 1e3
pair, absorb = [n_film, n_sub], [beta_film, beta_sub]


def two_lines(*args, **kwargs):
    """Unresolved doublet with intensities two to one."""
    return (2 * reflectivity(*args, **kwargs)
            + reflectivity(*args, energy_ev=energy - line_gap, **kwargs)) / 3


full = two_lines(theta, [n_oxide] + pair, [oxide, thickness - oxide],
                 betas=[beta_oxide] + absorb, sigma=roughness)
cases = {
    "absorption": (theta, reflectivity(theta, pair, [thickness], absorb)),
    "roughness": (theta, reflectivity(theta, pair, [thickness],
                                      sigma=roughness)),
    "angular resolution": (theta, gaussian_filter1d(ideal, spread / step_mrad)),
    "second K-alpha line": (theta, two_lines(theta, pair, [thickness])),
    "surface oxide": (theta, reflectivity(theta, [n_oxide] + pair,
                                          [oxide, thickness - oxide])),
    "angular zero error": (theta + zero_error * 1e-3, ideal),
    "all but zero error": (theta, gaussian_filter1d(full, spread / step_mrad)),
}
changes = {}
for label, (angle_read, curve) in cases.items():
    places = extrema(angle_read, curve, "min", True)
    assert len(places) == 10, label
    d_now, cut_now, _ = line_fit(places, first)
    changes[label] = (100 * (d_now / d_fit - 1), 100 * (cut_now / cut_fit - 1))
    assert abs(changes[label][0]) < 2.0, label
assert (max(abs(c[1]) for c in changes.values())
        > max(abs(c[0]) for c in changes.values()))

# Thickness from fringe spacing alone, refraction ignored
naive = wavelength / (2e-3 * np.diff(minima))
assert naive[0] > naive[-1] > thickness

# Mass density for one Ti (22 electrons) and one N (7 electrons)
electrons, mass_u = 22 + 7, 47.867 + 14.007
mass_density = density_fit * 1e21 / electrons * mass_u * const.atomic_mass * 1e3
dispersion = 0.2           # electrons per formula unit, rough size

print(f"photon energy {energy:.0f} eV, wavelength {wavelength:.5f} nm")
print(f"film thickness set {thickness:.1f} nm")
print(f"electron density film {n_film:.0f}, substrate {n_sub:.0f} per nm^3")
print(f"film 1-n^2 = {chi_film:.4e}; critical angle {theta_c:.4f} mrad")
print(f"substrate critical angle {1e3*np.sqrt(chi_of(n_sub)):.4f} mrad")
print(f"ideal slope {(1e3*wavelength/(2*thickness))**2:.4f} mrad^2")
print("order m, minimum of R theta^4 (mrad), order law (mrad)")
for m, seen, law in zip(orders, minima, predicted):
    print(f"  {m:4.0f}  {seen:9.4f}  {law:9.4f}")
for start in (2.0, 2.5, 3.0, 3.5, 4.0):
    rms = residuals[np.where(starts == start)[0][0]]
    print(f"first order {start:.1f}: rms residual {rms:.4f} mrad^2")
print(f"fitted slope {(1e3*wavelength/(2*d_fit))**2:.4f} mrad^2")
print(f"fitted intercept {cut_fit:.3f} mrad^2")
print(f"fitted thickness {d_fit:.3f} nm = {10*d_fit:.2f} angstrom")
print(f"fitted critical angle {theta_c_fit:.4f} mrad"
      f" = {np.degrees(theta_c_fit*1e-3):.4f} degree")
print(f"fitted electron density {density_fit:.1f} per nm^3")
print(f"as TiN mass density {mass_density:.3f} g/cm^3")
print(f"no refraction: first pair {naive[0]:.2f}, last pair {naive[-1]:.2f} nm")
print("ideal curve, error of thickness and of density (%)")
for label, (err_d, err_n) in choices.items():
    print(f"  {label:20s} {err_d:+8.3f} {err_n:+8.3f}")
print("shift of m^2 near order 50: found, formula")
for (film, kind), (seen, law) in shifts.items():
    print(f"  film {film:.0f} per nm^3, {kind}: {seen:+.4f} {law:+.4f}")
print(f"light film: intercept {light_cut:.3f}, film {1e6*chi_of(n_light):.3f},"
      f" substrate {1e6*chi_of(n_sub):.3f} mrad^2")
print(f"absorption index film {beta_film:.1e}, substrate {beta_sub:.1e}")
print(f"roughness {roughness} nm; resolution {spread} mrad rms")
print(f"oxide {oxide} nm, {n_oxide:.0f} per nm^3, index {beta_oxide:.1e}")
print(f"zero error {zero_error} mrad; line gap {line_gap:.0f} eV")
print("change of fitted thickness and density (%)")
for label, (change_d, change_n) in changes.items():
    print(f"  {label:20s} {change_d:+8.3f} {change_n:+8.3f}")
print(f"dispersion {dispersion} of {electrons} electrons:"
      f" {100*dispersion/electrons:.2f} % of density")
print("finished without a failed check")
```

Output:

```
photon energy 8050 eV, wavelength 0.15402 nm
film thickness set 40.0 nm
electron density film 1500, substrate 700 per nm^3
film 1-n^2 = 3.1916e-05; critical angle 5.6495 mrad
substrate critical angle 3.8593 mrad
ideal slope 3.7065 mrad^2
order m, minimum of R theta^4 (mrad), order law (mrad)
     3     8.0798     8.0794
     4     9.5514     9.5511
     5    11.1620    11.1617
     6    12.8594    12.8592
     7    14.6135    14.6133
     8    16.4060    16.4059
     9    18.2258    18.2257
    10    20.0654    20.0653
    11    21.9198    21.9198
    12    23.7857    23.7856
first order 2.0: rms residual 4.0605 mrad^2
first order 2.5: rms residual 1.8860 mrad^2
first order 3.0: rms residual 0.0079 mrad^2
first order 3.5: rms residual 1.6704 mrad^2
first order 4.0: rms residual 3.1421 mrad^2
fitted slope 3.7072 mrad^2
fitted intercept 31.907 mrad^2
fitted thickness 39.996 nm = 399.96 angstrom
fitted critical angle 5.6487 mrad = 0.3236 degree
fitted electron density 1499.6 per nm^3
as TiN mass density 5.313 g/cm^3
no refraction: first pair 52.33, last pair 41.27 nm
ideal curve, error of thickness and of density (%)
  weighted minima        -0.010   -0.028
  raw minima             -0.018   +0.194
  weighted maxima        -0.033   -0.875
  raw maxima             +0.012   -4.433
shift of m^2 near order 50: found, formula
  film 1500 per nm^3, max: -0.4459 -0.4467
  film 1500 per nm^3, min: +0.0412 +0.0414
  film 500 per nm^3, max: -0.4961 -0.4965
  film 500 per nm^3, min: +0.0909 +0.0912
light film: intercept 10.614, film 10.639, substrate 14.894 mrad^2
absorption index film 1.0e-06, substrate 2.0e-07
roughness 0.5 nm; resolution 0.1 mrad rms
oxide 2.0 nm, 1200 per nm^3, index 8.0e-07
zero error 0.1 mrad; line gap 20 eV
change of fitted thickness and density (%)
  absorption             -0.024   +0.644
  roughness              -0.006   -0.007
  angular resolution     +0.006   +0.426
  second K-alpha line    -0.083   +0.169
  surface oxide          +0.400   +7.039
  angular zero error     -0.308   +5.219
  all but zero error     +0.303   +8.534
dispersion 0.2 of 29 electrons: 0.69 % of density
finished without a failed check
```
